# Why half the oxide capacitance limits MOS conductance and trap extraction: verification in Python

```python
"""
RESULT UNDER TEST
An oxide capacitance Cox in series with any passive (Gs >= 0), capacitive
(Cs >= 0) semiconductor admittance Ys = Gs + j w Cs has Gm/w <= Cox/2.
Consequences for the extraction of interface-trap density Dit are tested too.

Symbols: w angular frequency; c = Y/(j w) = C - j G/w complex capacitance;
c_s semiconductor, c_m measured, c_it traps; CD depletion capacitance;
tau = 1/(capture coefficient * surface electron density); x = w tau.
Capacitances are per area, in uF/cm2, unless stated otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

q, kB, eps0 = const.e, const.k, const.epsilon_0
hbar, m_e = const.hbar, const.m_e


def peak(function, low=1e-4, high=1e8):
    """Global maximum of a positive function on a logarithmic axis."""
    logs = np.linspace(np.log(low), np.log(high), 6001)
    i = int(np.argmax(function(np.exp(logs))))
    a, b = logs[max(i - 1, 0)], logs[min(i + 1, len(logs) - 1)]
    best = minimize_scalar(lambda s: -function(np.exp(s)), bounds=(a, b),
                           method="bounded", options={"xatol": 1e-10})
    return np.exp(best.x), -best.fun


def trap_shape(x):
    """c_it / (q^2 Dit) for a uniform continuum of interface traps."""
    return np.log(1 + 1j * x) / (1j * x)


def series(c1, c2):
    return c1 * c2 / (c1 + c2)


# ---- Test: random resistor-capacitor networks, solved by nodal analysis ----
rng = np.random.default_rng(7)
largest_ratio = 0.0
for trial in range(4000):
    n = 4                                  # surface node and 3 inner nodes
    omega = 10 ** rng.uniform(-2, 2)
    cox_t = 10 ** rng.uniform(-1, 1)
    Y = np.zeros((n, n), complex)
    for a in range(n):
        for b in range(a + 1, n + 1):      # index n is the grounded contact
            y = (10 ** rng.uniform(-4, 2) * (rng.random() < 0.6)
                 + 1j * omega * 10 ** rng.uniform(-5, 1))
            Y[a, a] += y
            if b < n:
                Y[b, b] += y
                Y[a, b] -= y
                Y[b, a] -= y
    y_ox = 1j * omega * cox_t
    Y[0, 0] += y_ox
    drive = np.zeros(n, complex)
    drive[0] = y_ox                        # unit gate voltage
    v = np.linalg.solve(Y, drive)
    c_gate = y_ox * (1 - v[0]) / (1j * omega)
    assert abs(c_gate - cox_t / 2) <= cox_t / 2 * (1 + 1e-8)
    assert -c_gate.imag <= cox_t / 2 * (1 + 1e-8)
    largest_ratio = max(largest_ratio, -c_gate.imag / cox_t)
assert largest_ratio > 0.4                 # the trials do probe the bound


# ---- Test: sharp ceilings, from sums of impedances at w = 1, Cox = 1 ----
def loss(g, cs=0.0, tan_delta=0.0, inductance=0.0):
    y_oxide = 1j * (1 - 1j * tan_delta)
    z = 1j * inductance + 1 / y_oxide + 1 / (g + 1j * cs)
    return (1 / z).real


for cs in (0.0, 0.2, 1.5):
    g_best, top = peak(lambda g: loss(g, cs))
    assert abs(top - 1 / (2 * (1 + cs))) < 1e-8
    assert abs(g_best - (1 + cs)) < 1e-3
for t in (0.1, 0.5):
    assert abs(peak(lambda g: loss(g, 0, t))[1] - (1 + t * t) / 2) < 1e-8
    gs, css = 10 ** rng.uniform(-3, 3, (2, 20000))
    assert np.all(loss(gs, css, t) <= (1 + t * t) / 2 + 1e-10)
for ind in (0.05, 0.3):
    assert abs(peak(lambda g: loss(g, 0, 0, ind))[1]
               - 1 / (2 * (1 - ind))) < 1e-8
# Passive but inductive semiconductor branch: R = 1, w L = 1
inductive_ratio = (1 / (1 / 1j + (1 + 1j))).real
assert inductive_ratio > 0.5

# ---- Test: trap response from the nonlinear rate equation in time ----
# df/dt = n(t)(1-f) - exp(u) f, time in tau, u = (E-EF)/kT, small sine drive
u = np.arange(-12, 12.01, 0.5)
emission, amplitude, steps = np.exp(u), 0.01, 400
for x in (0.5, 1.98, 8.0):
    dt = 2 * np.pi / x / steps
    total = steps * (int(np.ceil(20 * x / (2 * np.pi))) + 2)
    f = 1 / (1 + emission)
    lock_in = np.zeros(len(u), complex)
    for k in range(total):
        n_mid = np.exp(amplitude * np.sin(x * (k + 0.5) * dt))
        rate = n_mid + emission
        f = (f * (1 - rate * dt / 2) + n_mid * dt) / (1 + rate * dt / 2)
        if k >= total - steps:
            lock_in += f * np.exp(-1j * x * (k + 1) * dt)
    response = 2j * lock_in.sum() * 0.5 / steps / amplitude
    assert abs(response - trap_shape(x)) < 1e-3
x_trap, height_trap = peak(lambda x: -trap_shape(x).imag)

# ---- Test: single relaxation peak, and slow saturation of the continuum ----
cox1, cd1 = 1.0, 0.13
A1 = cox1 + cd1
ceiling1 = cox1 ** 2 / (2 * A1)
for cit in (0.3, 3.0, 100.0):
    xp, top = peak(lambda x: -series(cox1, cd1 + cit / (1 + 1j * x)).imag)
    assert abs(top / (ceiling1 * cit / (A1 + cit)) - 1) < 1e-7
    assert abs(xp / (1 + cit / A1) - 1) < 1e-3
slow = []
for ratio in (1e1, 1e3, 1e5):
    cit = ratio * A1
    top = peak(lambda x: -series(cox1, cd1 + cit * trap_shape(x)).imag,
               1e-3, 1e9)[1] / ceiling1
    lo, hi = -5.0, 25.0                    # bisection for |c_it| = A
    for _ in range(80):
        mid = (lo + hi) / 2
        if ratio * abs(trap_shape(np.exp(mid))) > 1:
            lo = mid
        else:
            hi = mid
    phi = -np.angle(trap_shape(np.exp(lo)))
    here = -series(cox1, cd1 + cit * trap_shape(np.exp(lo))).imag / ceiling1
    assert abs(here - np.tan(phi / 2)) < 1e-8
    assert here <= top + 1e-9 and top < 1
    if ratio >= 1e3:
        assert top - here < 0.01
    slow.append((ratio, top))
assert slow[0][1] < slow[1][1] < slow[2][1]

# ---- Worked example: rough InGaAs / alumina values ----
T, t_ox, k_ox, k_s = 300.0, 5e-9, 9.0, 13.9
width, doping, tau = 60e-9, 1e23, 5e-6     # m, m^-3, s
mass_e, mass_h, gap = 0.043, 0.46, 0.74    # free masses, eV
to_uF = 100.0                              # F/m2 -> uF/cm2
vt = kB * T / q
cox = k_ox * eps0 / t_ox * to_uF
cd = k_s * eps0 / width * to_uF
A = cox + cd
ceiling = cox ** 2 / (2 * A)
psi = q * doping * width ** 2 / (2 * k_s * eps0) + vt


def surface_charge(p):
    integral = quad(lambda s: q * doping * (1 - np.exp(-s / vt)), 0, p)[0]
    return np.sqrt(2 * k_s * eps0 * integral)


slope = (surface_charge(psi + 1e-4) - surface_charge(psi - 1e-4)) / 2e-4
assert abs(slope * to_uF / cd - 1) < 2e-3


def c_trap(dit):                           # dit in 1/(eV cm2)
    return q * dit * 1e6


def cs_of(x, dit):
    return cd + c_trap(dit) * trap_shape(x)


def extracted(dit, assumed_cox):
    """Density found by oxide correction using an assumed Cox."""
    def corrected(x):
        cm = series(cox, cs_of(x, dit))
        g, c = -cm.imag, cm.real
        return assumed_cox ** 2 * g / (g ** 2 + (assumed_cox - c) ** 2)
    return peak(corrected)[1] / (height_trap * q * 1e6)


# ---- Test: inversion, error gains and ceiling from an overestimated Cox ----
for dit in (1e12, 1e14):
    assert abs(extracted(dit, cox) / dit - 1) < 1e-6
    cs = cs_of(x_trap, dit)
    cm = series(cox, cs)

    def invert(cm_value, cox_value):
        return 1 / (1 / cm_value - 1 / cox_value)

    h = 1e-6
    gain_m = (invert(cm * (1 + h), cox) - invert(cm * (1 - h), cox)) / (2*h*cs)
    gain_o = (invert(cm, cox * (1 + h)) - invert(cm, cox * (1 - h))) / (2*h*cs)
    assert abs(gain_m - (1 + cs / cox)) < 1e-4 * abs(gain_m)
    assert abs(gain_o + cs / cox) < 1e-4 * abs(gain_o)
eta = 1 / cox - 1 / (1.05 * cox)
dit_cap = 1 / (2 * eta) / (height_trap * q * 1e6)
dit_far = extracted(1e16, 1.05 * cox)
assert 0.5 * dit_cap < dit_far < dit_cap

print(f"largest Gm/(w Cox) in random RC networks: {largest_ratio:.4f}")
print(f"Gm/(w Cox), inductive counterexample: {inductive_ratio:.3f}")
print(f"trap peak: w tau = {x_trap:.3f}, height/(q^2 Dit) = {height_trap:.4f}")
for ratio, top in slow:
    print(f"continuum, Cit/(Cox+CD) = {ratio:.0e}: peak/ceiling = {top:.3f}")
print(f"inputs: T {T:.0f} K, oxide {t_ox*1e9:.0f} nm, k_ox {k_ox:.1f}, "
      f"k_s {k_s:.1f}")
print(f"inputs: depletion {width*1e9:.0f} nm, doping {doping/1e6:.0e} cm^-3, "
      f"tau {tau*1e6:.0f} us")
print(f"Cox = {cox:.4f}, CD = {cd:.4f} uF/cm2")
print(f"Cox/2 = {cox/2:.4f}, ceiling with CD = {ceiling:.4f} uF/cm2")
print(f"Dit at which q^2 Dit = Cox: {cox/(q*1e6):.3e} /(eV cm2)")
print(f"largest uncorrected Dit (from Cox/2): "
      f"{cox/2/(height_trap*q*1e6):.3e} /(eV cm2)")
print(f"corrected peak frequency: {x_trap/(2*np.pi*tau)/1e3:.1f} kHz")
for dit in (1e12, 1e13, 1e14, 1e15):
    def measured(x, d=dit):
        return -series(cox, cs_of(x, d)).imag
    xp, top = peak(measured)
    assert top < ceiling < cox / 2
    up = peak(lambda x: measured(x, dit * 1.01))[1]
    down = peak(lambda x: measured(x, dit / 1.01))[1]
    sensitivity = np.log(up / down) / (2 * np.log(1.01))
    cs = cs_of(x_trap, dit)
    print(f"Dit {dit:.0e} /(eV cm2): q^2 Dit = {c_trap(dit):.3f} uF/cm2")
    print(f"  measured peak {top:.4f} uF/cm2 at {xp/(2*np.pi*tau)/1e3:.1f} kHz,"
          f" peak/ceiling {top/ceiling:.3f}")
    print(f"  uncorrected Dit {top/(height_trap*q*1e6):.3e} /(eV cm2), "
          f"dln(peak)/dln(Dit) {sensitivity:.3f}")
    print(f"  error gain of complex cs |1+cs/Cox| {abs(1+cs/cox):.2f}, "
          f"|cs/Cox| {abs(cs/cox):.2f} at w tau {x_trap:.2f}")
    if dit < 5e14:
        vals = [extracted(dit, cox * s) for s in (0.95, 0.99, 1.01, 1.05)]
        print("  Dit if Cox off -5,-1,+1,+5 %: "
              + ", ".join(f"{v:.3e}" for v in vals) + " /(eV cm2)")
print(f"Cox +5 %: cap on corrected Dit {dit_cap:.3e}, "
      f"found for true 1e16: {dit_far:.3e} /(eV cm2)")

# ---- Size of neglected effects ----
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
spread = 0.050 / vt


def broadened(x):
    xs = np.asarray(x)[..., None] * np.exp(spread * nodes)
    return -(trap_shape(xs).imag * weights).sum(axis=-1)


height_b = peak(broadened)[1]
print(f"50 mV potential fluctuations: height/(q^2 Dit) = {height_b:.4f}")
c_quantum = q ** 2 * mass_e * m_e / (np.pi * hbar ** 2) * to_uF
c_acc = series(cox, c_quantum)
print(f"one-subband capacitance (mass {mass_e}): {c_quantum:.3f} uF/cm2")
print(f"accumulation estimate from density of states alone {c_acc:.3f} uF/cm2, "
      f"{100*(1-c_acc/cox):.1f} % below Cox")
print(f"  Dit if this is taken as Cox: true 1e12 -> {extracted(1e12, c_acc):.3e}"
      f", true 1e13 -> {extracted(1e13, c_acc):.3e}")
w_hi, w_lo, area = 2 * np.pi * 1e6, 2 * np.pi * 1e3, 1e-4   # rad/s, cm2
r_series, leak, lead = 50.0, 1e-4, 1e-7                  # ohm, S/cm2, H
C_dev = cox * 1e-6 * area
wrc = w_hi * r_series * C_dev
print(f"50 ohm, area 1e-4 cm2, 1 MHz, bare oxide: false G/(w Cox) = {wrc/(1+wrc**2):.4f}")
print(f"oxide leak 1e-4 S/cm2, 1 kHz: loss tangent "
      f"{leak/(w_lo*cox*1e-6):.4f}, ceiling rise "
      f"{100*(leak/(w_lo*cox*1e-6))**2:.4f} %")
wlc = w_hi ** 2 * lead * C_dev
print(f"100 nH lead, 1 MHz: ceiling rise {100*(1/(1-wlc)-1):.3f} %")
band = 2 * (m_e * kB * T / (2 * np.pi * hbar ** 2)) ** 1.5
Nc, Nv = band * mass_e ** 1.5, band * mass_h ** 1.5
n_s = doping * np.exp(-psi / vt)
p_s = Nc * Nv * np.exp(-gap / vt) / n_s
v_th = np.sqrt(3 * kB * T / (mass_e * m_e))
print(f"band bending {psi:.3f} V, surface electrons {n_s/1e6:.2e} cm^-3, "
      f"holes/electrons {p_s/n_s:.3f}")
print(f"implied capture cross-section {1e4/(tau*v_th*n_s):.1e} cm2, "
      f"bulk doping/Nc {doping/Nc:.2f}")
field = q * 1e18 * 0.3 / (k_ox * eps0) / 1e8
print(f"oxide field change to sweep 0.3 eV at Dit 1e14: {field:.2f} MV/cm")
print("all assertions hold")
```

Running it gives:

```
largest Gm/(w Cox) in random RC networks: 0.4991
Gm/(w Cox), inductive counterexample: 1.000
trap peak: w tau = 1.980, height/(q^2 Dit) = 0.4024
continuum, Cit/(Cox+CD) = 1e+01: peak/ceiling = 0.672
continuum, Cit/(Cox+CD) = 1e+03: peak/ceiling = 0.843
continuum, Cit/(Cox+CD) = 1e+05: peak/ceiling = 0.895
inputs: T 300 K, oxide 5 nm, k_ox 9.0, k_s 13.9
inputs: depletion 60 nm, doping 1e+17 cm^-3, tau 5 us
Cox = 1.5938, CD = 0.2051 uF/cm2
Cox/2 = 0.7969, ceiling with CD = 0.7060 uF/cm2
Dit at which q^2 Dit = Cox: 9.947e+12 /(eV cm2)
largest uncorrected Dit (from Cox/2): 1.236e+13 /(eV cm2)
corrected peak frequency: 63.0 kHz
Dit 1e+12 /(eV cm2): q^2 Dit = 0.160 uF/cm2
  measured peak 0.0460 uF/cm2 at 69.9 kHz, peak/ceiling 0.065
  uncorrected Dit 7.138e+11 /(eV cm2), dln(peak)/dln(Dit) 0.909
  error gain of complex cs |1+cs/Cox| 1.19, |cs/Cox| 0.19 at w tau 1.98
  Dit if Cox off -5,-1,+1,+5 %: 1.020e+12, 1.004e+12, 9.964e+11, 9.826e+11 /(eV cm2)
Dit 1e+13 /(eV cm2): q^2 Dit = 1.602 uF/cm2
  measured peak 0.2515 uF/cm2 at 143.6 kHz, peak/ceiling 0.356
  uncorrected Dit 3.901e+12 /(eV cm2), dln(peak)/dln(Dit) 0.493
  error gain of complex cs |1+cs/Cox| 1.74, |cs/Cox| 0.80 at w tau 1.98
  Dit if Cox off -5,-1,+1,+5 %: 1.077e+13, 1.014e+13, 9.865e+12, 9.380e+12 /(eV cm2)
Dit 1e+14 /(eV cm2): q^2 Dit = 16.022 uF/cm2
  measured peak 0.4680 uF/cm2 at 1367.7 kHz, peak/ceiling 0.663
  uncorrected Dit 7.259e+12 /(eV cm2), dln(peak)/dln(Dit) 0.123
  error gain of complex cs |1+cs/Cox| 7.85, |cs/Cox| 7.01 at w tau 1.98
  Dit if Cox off -5,-1,+1,+5 %: 2.364e+14, 1.130e+14, 8.976e+13, 6.423e+13 /(eV cm2)
Dit 1e+15 /(eV cm2): q^2 Dit = 160.218 uF/cm2
  measured peak 0.5539 uF/cm2 at 19794.5 kHz, peak/ceiling 0.784
  uncorrected Dit 8.591e+12 /(eV cm2), dln(peak)/dln(Dit) 0.043
  error gain of complex cs |1+cs/Cox| 70.00, |cs/Cox| 69.19 at w tau 1.98
Cox +5 %: cap on corrected Dit 2.596e+14, found for true 1e16: 1.963e+14 /(eV cm2)
50 mV potential fluctuations: height/(q^2 Dit) = 0.2418
one-subband capacitance (mass 0.043): 2.878 uF/cm2
accumulation estimate from density of states alone 1.026 uF/cm2, 35.6 % below Cox
  Dit if this is taken as Cox: true 1e12 -> 1.242e+12, true 1e13 -> 3.203e+13
50 ohm, area 1e-4 cm2, 1 MHz, bare oxide: false G/(w Cox) = 0.0499
oxide leak 1e-4 S/cm2, 1 kHz: loss tangent 0.0100, ceiling rise 0.0100 %
100 nH lead, 1 MHz: ceiling rise 0.063 %
band bending 0.260 V, surface electrons 4.26e+12 cm^-3, holes/electrons 0.036
implied capture cross-section 8.3e-16 cm2, bulk doping/Nc 0.45
oxide field change to sweep 0.3 eV at Dit 1e14: 6.03 MV/cm
all assertions hold
```
